# Transverse Momentum, Channel Density and Electroresistance of a Thick Rectangular Barrier: a program that tests the result

```python
"""
Result under test: for a thick rectangular tunnel barrier,
  G/A = (2 e^2/h) * kappa/(4 pi d) * T(0) * [1 + c/(kappa d) + ...],
so an on/off conductance ratio gains the factor kappa_on/kappa_off.
Symbols: d thickness, U barrier height above the Fermi level, m_b barrier
mass / free mass m_0, kappa = sqrt(2 m_b m_0 U)/hbar, k transverse wave number,
T(0) transmission at k = 0, c first correction coefficient.
Internal units: nm and eV; electrode masses equal the free-electron mass.
"""
import numpy as np
from scipy import constants as sc

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 2 m_0/hbar^2, 1/(eV nm^2)
G0 = 2 * sc.e**2 / sc.h                          # S
TO_CM2 = 1e14                                    # nm^-2 to cm^-2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm

thickness = 3.0
m_b = 0.2
base_height = 2.0
step_1, step_2 = 0.05, 0.25                      # interface steps, eV, chosen freely
fermi = np.array([5.0, 3.0])                     # electrode Fermi energies, eV
temperature = 300.0
kT = sc.k * temperature / sc.e
roughness = 0.1                                  # rms thickness variation, nm
eps_fast = 4.0                                   # high-frequency permittivity
gap = 5.8                                        # barrier band gap, eV
mass_ratio = 0.8                                 # m_z/m_t for anisotropy trial

U_on = base_height - (step_2 - step_1) / 2
U_off = base_height + (step_2 - step_1) / 2
GL_X, GL_W = np.polynomial.legendre.leggauss(200)


def kappa_of(U):
    return np.sqrt(C * m_b * U)


def transmission(k, heights, d, shift=0.0, aniso=1.0):
    """Wave matching through slices of constant height, right to left."""
    u = np.asarray(k, dtype=float)**2
    v1 = np.sqrt(C * (fermi[0] + shift) - u)
    v2 = np.sqrt(C * (fermi[1] + shift) - u)
    h = d / len(heights)
    psi = np.ones_like(u, dtype=complex)
    chi = 1j * v2                                # psi' / mass
    for height in heights[::-1]:
        q = np.sqrt(C * m_b * (height - shift) + aniso * u)
        w = q / m_b
        ch, sh = np.cosh(q * h), np.sinh(q * h)
        psi, chi = ch * psi - sh / w * chi, ch * chi - w * sh * psi
    incoming = (psi + chi / (1j * v1)) / 2
    return v2 / (v1 * np.abs(incoming)**2)


def channels(heights, d, shift=0.0, aniso=1.0):
    """Integral of T over d^2k/(2 pi)^2, in nm^-2."""
    kap = kappa_of(np.min(heights) - shift)
    k_top = min(np.sqrt(C * (fermi.min() + shift)),
                np.sqrt((kap + 20 / d)**2 - kap**2))
    k = k_top * (GL_X + 1) / 2
    T = transmission(k, heights, d, shift, aniso)
    return np.sum(GL_W * k * T) * k_top / 2 / (2 * np.pi)


def thick_transmission(k, U, d):
    q = np.sqrt(kappa_of(U)**2 + k**2)
    s = [(q / m_b) / np.sqrt(C * E - k**2) for E in fermi]
    return (4 * s[0] / (1 + s[0]**2) * 4 * s[1] / (1 + s[1]**2)
            * np.exp(-2 * q * d))


def first_coefficient(U):
    kap2 = kappa_of(U)**2
    kf2 = C * fermi
    s2 = kap2 / (m_b**2 * kf2)
    return 0.5 + 0.5 * np.sum((1 + kap2 / kf2) * (1 - s2) / (1 + s2))


def at_normal(U, d):
    return float(transmission(0.0, [U], d))


# Thick-barrier transmission against wave matching
k_test = np.array([0.0, 0.7, 1.5, 3.0])
for U in (U_on, U_off):
    assert np.allclose(transmission(k_test, [U], thickness),
                       thick_transmission(k_test, U, thickness),
                       rtol=1e-6, atol=0)

# Integral of the pure exponential, by quadrature
k_on, k_off = kappa_of(U_on), kappa_of(U_off)
k_grid = 12 * (GL_X + 1) / 2
pure = np.sum(GL_W * k_grid * np.exp(
    -2 * thickness * (np.sqrt(k_on**2 + k_grid**2) - k_on))) * 6 / (2 * np.pi)
density_on = k_on / (4 * np.pi * thickness)
density_off = k_off / (4 * np.pi * thickness)
assert abs(pure / (density_on * (1 + 1 / (2 * k_on * thickness))) - 1) < 1e-8

# Thick limit and first correction for two different heights
thick_rows = []
for U in (1.0, U_on):
    for d in (12.0, 24.0, 48.0):
        x = kappa_of(U) * d
        lead = kappa_of(U) / (4 * np.pi * d) * at_normal(U, d)
        ratio = channels([U], d) / lead
        assert abs((ratio - 1) * x - first_coefficient(U)) < 3 / x
        if U == U_on:
            thick_rows.append((d, ratio))

# Explicit sum over the transverse states of a periodic square box
box = 30.0
n = np.arange(-45, 46)
kx, ky = np.meshgrid(2 * np.pi * n / box, 2 * np.pi * n / box)
k_box = np.hypot(kx, ky).ravel()
k_box = k_box[k_box < np.sqrt(C * fermi.min())]
box_sum = np.sum(transmission(k_box, [U_on], thickness)) / box**2
full_on = channels([U_on], thickness)
full_off = channels([U_off], thickness)
assert abs(box_sum / full_on - 1) < 1e-6

# On/off ratio and the size of its transverse correction
T_on, T_off = at_normal(U_on, thickness), at_normal(U_off, thickness)
R_normal = T_on / T_off
R_lead = R_normal * k_on / k_off
R_full = full_on / full_off
assert R_full < R_normal
for d, tol in ((thickness, 0.2), (48.0, 0.02)):
    r_int = channels([U_on], d) / channels([U_off], d)
    r_0 = at_normal(U_on, d) / at_normal(U_off, d)
    assert abs(np.log(r_int / r_0) / np.log(k_on / k_off) - 1) < tol
log_fraction = -np.log(R_full / R_normal) / np.log(R_normal)
log_estimate = 1 / ((k_on + k_off) * thickness)
assert abs(log_fraction / log_estimate - 1) < 0.2

# Residual field: tilted barriers with the same mean heights


def tilted(left, right, slices):
    return left + (right - left) * (np.arange(slices) + 0.5) / slices


def tilted_pair(slices):
    on = tilted(base_height + step_1, base_height - step_2, slices)
    off = tilted(base_height - step_1, base_height + step_2, slices)
    assert abs(on.mean() - U_on) < 1e-12 and abs(off.mean() - U_off) < 1e-12
    return channels(on, thickness), channels(off, thickness)


tilt_on, tilt_off = tilted_pair(160)
coarse_on, coarse_off = tilted_pair(80)
assert abs(tilt_on / coarse_on - 1) < 1e-3
assert abs(tilt_off / coarse_off - 1) < 1e-3
field = (step_1 + step_2) / thickness * 10       # V/nm to MV/cm

# Thermal average over energy against the exponential-slope formula
e_x, e_w = np.polynomial.legendre.leggauss(100)
energy = 20 * kT * e_x
weight = 20 * kT * e_w / (4 * kT * np.cosh(energy / (2 * kT))**2)
warm_on = sum(w * channels([U_on], thickness, e)
              for e, w in zip(energy, weight))
warm_off = sum(w * channels([U_off], thickness, e)
               for e, w in zip(energy, weight))
slope_angle = np.pi * kT * k_on * thickness / U_on
thermal_formula = slope_angle / np.sin(slope_angle)
assert abs(warm_on / full_on - thermal_formula) < 0.006

# Thermionic channels above the barrier
above = 20 * kT * (e_x + 1)
thermionic_sum = np.sum(20 * kT * e_w * C * m_b * above / (4 * np.pi)
                        / (4 * kT * np.cosh((U_on + above) / (2 * kT))**2))
thermionic = C * m_b * kT / (4 * np.pi) * np.exp(-U_on / kT)
assert abs(thermionic_sum / thermionic - 1) < 1e-6

# Image lowering at mid-barrier from alternating image charges, applied
# uniformly; the full image potential, stronger near the electrodes, raises
# the on conductance about 5 to 8 times if it is cut off between the Fermi
# level and 3 eV below it
terms = np.arange(1, 200001)
image_sum = np.sum((-1.0)**(terms + 1) / terms)
assert abs(image_sum - np.log(2)) < 1e-5
image = COULOMB * np.log(2) / (eps_fast * thickness)
image_on = channels([U_on - image], thickness)
image_off = channels([U_off - image], thickness)

# Gaussian thickness variation at fixed barrier heights
h_x, h_w = np.polynomial.hermite.hermgauss(15)
rough_on, rough_off = [
    sum(w * channels([U], thickness + np.sqrt(2) * roughness * x)
        for x, w in zip(h_x, h_w)) / np.sqrt(np.pi) for U in (U_on, U_off)]
assert abs(rough_on / full_on / np.exp(2 * (k_on * roughness)**2) - 1) < 0.04

# Anisotropic barrier mass
aniso_on = channels([U_on], thickness, aniso=mass_ratio)
aniso_off = channels([U_off], thickness, aniso=mass_ratio)
assert abs(aniso_on / full_on * mass_ratio - 1) < 0.03

# Two-band decay: check it, with transverse motion, by diagonalization
two_band = []
coupling = np.sqrt(gap / (C * m_b))
for U in (U_on, U_off):
    kap = kappa_of(U) * np.sqrt(1 - U / gap)
    for kt in (0.0, 1.0, 2.0):
        q = np.sqrt(kap**2 + kt**2)
        levels = np.linalg.eigvals(np.array(
            [[0.0, coupling * (kt + q)], [coupling * (kt - q), -gap]]))
        assert np.min(np.abs(levels + U)) < 1e-9
    two_band.append(kap)
exp_one = np.exp(2 * thickness * (k_off - k_on))
exp_two = np.exp(2 * thickness * (two_band[1] - two_band[0]))
gain_two = np.exp(2 * thickness * (k_on - two_band[0]))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("thickness d", thickness, "nm")
show("barrier mass", m_b, "m_0")
show("unshifted barrier height", base_height, "eV")
print(f"interface steps (free choice): {step_1:.2f}, {step_2:.2f} eV")
print(f"electrode Fermi energies: {fermi[0]:.1f}, {fermi[1]:.1f} eV")
print(f"mean height on, off: {U_on:.2f}, {U_off:.2f} eV")
print(f"kappa on, off: {k_on:.4f}, {k_off:.4f} 1/nm")
print(f"kappa d on, off: {k_on*thickness:.3f}, {k_off*thickness:.3f}")
print(f"electrode k_F 1, 2: {np.sqrt(C*fermi[0]):.3f}, "
      f"{np.sqrt(C*fermi[1]):.3f} 1/nm")
show("rms transverse k, on (Gaussian)", np.sqrt(k_on / thickness), "1/nm")
print(f"T(0) on, off: {T_on:.4e}, {T_off:.4e}")
print(f"kappa/(4 pi d) on, off: {density_on:.5f}, {density_off:.5f} 1/nm^2")
show("area per effective channel, on", 1 / density_on, "nm^2")
show("conductance quantum 2e^2/h", G0, "S", ".5e")
print(f"leading G/A on, off: {G0*density_on*T_on*TO_CM2:.4f}, "
      f"{G0*density_off*T_off*TO_CM2:.4f} S/cm^2")
print(f"integrated G/A on, off: {G0*full_on*TO_CM2:.4f}, "
      f"{G0*full_off*TO_CM2:.4f} S/cm^2")
print(f"coefficient c on, off: {first_coefficient(U_on):.4f}, "
      f"{first_coefficient(U_off):.4f}")
show("box-sum / integral - 1", box_sum / full_on - 1, "", ".1e")
for d, ratio in thick_rows:
    print(f"integrated / leading at d = {d:.0f} nm, on: {ratio:.6f}")
show("kappa_on/kappa_off", k_on / k_off, "", ".4f")
show("on/off ratio, normal incidence", R_normal, "", ".4f")
show("on/off ratio, leading formula", R_lead, "", ".4f")
show("on/off ratio, integrated", R_full, "", ".4f")
show("electroresistance, normal incidence", 100 * (R_normal - 1), "%", ".1f")
show("electroresistance, leading formula", 100 * (R_lead - 1), "%", ".1f")
show("electroresistance, integrated", 100 * (R_full - 1), "%", ".1f")
show("fractional decrease of log ratio", log_fraction, "", ".4f")
show("estimate 1/(2 kappa d), mean kappa", log_estimate, "", ".4f")
show("residual field", field, "MV/cm", ".2f")
print(f"tilt: G factor on, off: {tilt_on/full_on:.4f}, "
      f"{tilt_off/full_off:.4f}; on/off ratio {tilt_on/tilt_off:.4f}")
print(f"{temperature:.0f} K: G factor on {warm_on/full_on:.4f}, "
      f"formula {thermal_formula:.4f}; on/off ratio {warm_on/warm_off:.4f}")
show("thermionic / tunnel conductance, on", thermionic / full_on, "", ".1e")
show("high-frequency permittivity", eps_fast)
show("image lowering at mid-barrier", image, "eV", ".4f")
print(f"uniform mid-barrier image lowering only: G factor on (large underestimate) {image_on/full_on:.3f}; "
      f"on/off ratio {image_on/image_off:.4f}")
print(f"roughness {roughness:.2f} nm rms: G factor on "
      f"{rough_on/full_on:.3f}; on/off ratio {rough_on/rough_off:.4f}")
print(f"m_z/m_t = {mass_ratio:.1f}: G factor on {aniso_on/full_on:.4f}; "
      f"on/off ratio {aniso_on/aniso_off:.4f}")
show("two-band gap", gap, "eV")
print(f"two-band kappa on, off: {two_band[0]:.4f}, {two_band[1]:.4f} 1/nm")
show("two-band / one-band exponential, on", gain_two, "", ".2f")
print(f"on/off exponential, one-band, two-band: {exp_one:.4f}, {exp_two:.4f}")
show("two-band kappa_on/kappa_off", two_band[0] / two_band[1], "", ".4f")
print("every check passed")
```

Running it gives:

```
thickness d: 3 nm
barrier mass: 0.2 m_0
unshifted barrier height: 2 eV
interface steps (free choice): 0.05, 0.25 eV
electrode Fermi energies: 5.0, 3.0 eV
mean height on, off: 1.90, 2.10 eV
kappa on, off: 3.1581, 3.3202 1/nm
kappa d on, off: 9.474, 9.961
electrode k_F 1, 2: 11.456, 8.874 1/nm
rms transverse k, on (Gaussian): 1.026 1/nm
T(0) on, off: 1.9154e-08, 6.9350e-09
kappa/(4 pi d) on, off: 0.08377, 0.08807 1/nm^2
area per effective channel, on: 11.94 nm^2
conductance quantum 2e^2/h: 7.74809e-05 S
leading G/A on, off: 12.4322, 4.7323 S/cm^2
integrated G/A on, off: 12.4175, 4.7060 S/cm^2
coefficient c on, off: 0.0401, -0.0090
box-sum / integral - 1: -6.3e-15
integrated / leading at d = 12 nm, on: 1.000681
integrated / leading at d = 24 nm, on: 1.000433
integrated / leading at d = 48 nm, on: 1.000240
kappa_on/kappa_off: 0.9512
on/off ratio, normal incidence: 2.7619
on/off ratio, leading formula: 2.6271
on/off ratio, integrated: 2.6387
electroresistance, normal incidence: 176.2 %
electroresistance, leading formula: 162.7 %
electroresistance, integrated: 163.9 %
fractional decrease of log ratio: 0.0449
estimate 1/(2 kappa d), mean kappa: 0.0515
residual field: 1.00 MV/cm
tilt: G factor on, off: 1.0108, 0.9980; on/off ratio 2.6724
300 K: G factor on 1.0304, formula 1.0279; on/off ratio 2.6455
thermionic / tunnel conductance, on: 8.1e-26
high-frequency permittivity: 4
image lowering at mid-barrier: 0.0832 eV
uniform mid-barrier image lowering only: G factor on (large underestimate) 1.518; on/off ratio 2.6899
roughness 0.10 nm rms: G factor on 1.248; on/off ratio 2.5813
m_z/m_t = 0.8: G factor on 1.2481; on/off ratio 2.6391
two-band gap: 5.8 eV
two-band kappa on, off: 2.5897, 2.6519 1/nm
two-band / one-band exponential, on: 30.28
on/off exponential, one-band, two-band: 2.6442, 1.4520
two-band kappa_on/kappa_off: 0.9766
every check passed
```
